**Circular polarization from a bulk spin LED**

For injected electron polarization P0, recombination lifetime tau and spin relaxation time tau_s, the ideal degree of circular polarization has magnitude P0 / [2(1 + tau/tau_s)]. With P0 = 40 % and equal times, the electrons keep 20 % polarization and the light shows 10 %, with negative helicity along +z for a spin-up majority. The program asserts the electron polarization against directly solved rate equations and against random spin-flip histories. It builds the J = 3/2 valence states from p orbitals and spin, and asserts the 3:1 line strengths, the cosine dependence on angle, and the survival of the factor 1/2 when warped, unequally occupied hole bands are averaged over direction. Further assertions cover the Hanle, diffusion, collection-cone, axial-splitting and photon-recycling formulas. For a GaAs layer at 80 K with rough parameters, the output shows photon recycling as the largest of the computed corrections, lowering 10 % to 8.4 %. With rough 300 K lifetimes the degree falls to about 0.4 %.

## Numerical verification

```python
"""Bulk spin LED: circular polarization of the emitted light.

Result under test: |P_circ| = P0 / (2 (1 + tau/tau_s)), which is 0.10 for
P0 = 0.40 and tau_s = tau.
P0     polarization of electrons entering the active layer, along z
tau    recombination lifetime
tau_s  spin relaxation time: decay time of (n_up - n_down) by flips alone
P      steady-state electron polarization
P_circ (I+ - I-)/(I+ + I-), sign = photon helicity, light leaving along +z
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

P0, tau, tau_s = 0.40, 1.0, 1.0            # times in ns


def electron_polarization(p_in, t_rec, t_spin):
    return p_in / (1 + t_rec / t_spin)


# Spin-resolved rate equations solved directly, several lifetime ratios
def solve_rates(p_in, t_rec, t_spin):
    flip = 1 / (2 * t_spin)
    matrix = np.array([[1 / t_rec + flip, -flip], [-flip, 1 / t_rec + flip]])
    return np.linalg.solve(matrix, [(1 + p_in) / 2, (1 - p_in) / 2])


for ratio in (0.1, 1.0, 7.0):
    up, down = solve_rates(P0, ratio, 1.0)
    assert abs((up - down) / (up + down)
               - electron_polarization(P0, ratio, 1.0)) < 1e-12
P = electron_polarization(P0, tau, tau_s)

# Random histories: exponential death time, random flips until then
rng = np.random.default_rng(7)
count = 1_000_000
death = rng.exponential(tau, count)
spin = np.where(rng.random(count) < (1 + P0) / 2, 1, -1)
spin = spin * (1 - 2 * (rng.poisson(death / (2 * tau_s)) % 2))
P_random = spin.mean()
assert abs(P_random - P) < 5e-3            # five standard errors

# Valence states: p orbitals (x, y, z) times spin
eps = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, k], eps[i, k, j] = 1, -1
L = -1j * eps
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
one2, one6 = np.eye(2), np.eye(6)
LS = sum(np.kron(L[i], pauli[i] / 2) for i in range(3))
proj = (LS + one6) / 1.5                   # J = 3/2 projector
assert np.allclose(proj @ proj, proj) and abs(np.trace(proj) - 4) < 1e-12
Jz = np.kron(L[2], one2) + np.kron(np.eye(3), pauli[2] / 2)
heavy = proj @ (Jz @ Jz - one6 / 4) / 2
light = proj - heavy


def amplitude(theta, helicity):
    a = np.array([np.cos(theta), 0, -np.sin(theta)])
    b = np.array([0, 1, 0])
    e = (a + 1j * helicity * b) / np.sqrt(2)
    return np.kron(e.conj()[:, None], one2)


def intensity(weight, pol, theta, helicity):
    A = amplitude(theta, helicity)
    rho = (one2 + pol * pauli[2]) / 2
    return np.trace(A.conj().T @ weight @ A @ rho).real


def degree(weight, pol, theta=0.0):
    plus = intensity(weight, pol, theta, 1)
    minus = intensity(weight, pol, theta, -1)
    return (plus - minus) / (plus + minus)


strong = intensity(proj, 1, 0, -1)
weak = intensity(proj, 1, 0, 1)
assert abs(strong / weak - 3) < 1e-12
total0 = intensity(proj, P, 0, 1) + intensity(proj, P, 0, -1)
for theta in (0.0, 0.6, 1.3, 2.5):
    assert abs(degree(proj, P, theta) + P / 2 * np.cos(theta)) < 1e-12
    total = intensity(proj, P, theta, 1) + intensity(proj, P, theta, -1)
    assert abs(total - total0) < 1e-12
P_circ = degree(proj, P)
assert abs(P_circ + 0.10) < 1e-12
P_well = degree(heavy, P)
P_all = degree(one6, P)
assert abs(P_well + P) < 1e-12 and abs(P_all) < 1e-12

# Rough GaAs parameters
T, d_nm, p_cm3, J_Acm2 = 80.0, 200.0, 1e18, 10.0
m_e, g1, g2, g3, split_off = 0.067, 6.98, 2.06, 2.93, 0.34
mobility, g_e, B_mT, alpha_cm = 5000.0, 0.44, 5.0, 5000.0
index, NA, tau_hole_ps = 3.6, 0.5, 1.0
kT = const.k * T / const.e                 # eV

# Warped bands: thermal hole weight averaged over wavevector directions,
# at the wavevector of an electron with kinetic energy 1.5 kT
scale = 1.5 * m_e
mu, w_mu = np.polynomial.legendre.leggauss(16)
phi = np.arange(32) * 2 * np.pi / 32
bands4 = np.zeros((6, 6), complex)
bands6 = np.zeros((6, 6), complex)


def boltzmann(energy_matrix):
    value, vector = np.linalg.eigh(energy_matrix)
    return (vector * np.exp(-value)) @ vector.conj().T


for c, w in zip(mu, w_mu):
    for f in phi:
        r = np.sqrt(1 - c * c)
        q = np.array([r * np.cos(f), r * np.sin(f), c])
        H = (g1 + 4 * g2) * np.eye(3, dtype=complex)
        for i in range(3):
            H -= 6 * g2 * q[i]**2 * L[i] @ L[i]
            for j in range(i):
                H -= 6 * g3 * q[i] * q[j] * (L[i] @ L[j] + L[j] @ L[i])
        K = scale * np.kron(H, one2)
        bands4 += w / 64 * proj @ boltzmann(proj @ K @ proj) @ proj
        bands6 += w / 64 * boltzmann(K + split_off / kT * (one6 - proj))
assert abs(degree(bands4, P) + P / 2) < 1e-8
occupation_ratio = np.exp(4 * g2 * scale)
shift_so = degree(bands6, P) / P_circ - 1
assert abs(shift_so) < 0.05

# Injection and density
d_cm = d_nm * 1e-7
G = J_Acm2 / (const.e * d_cm)              # cm^-3 s^-1
n = G * tau * 1e-9
n_up, n_down = n * (1 + P) / 2, n * (1 - P) / 2
Nc = 2 * (m_e * const.m_e * const.k * T
          / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
energy_shift = n_up / (Nc / 2) / 2**2.5
shift_bi = electron_polarization(P0, tau / (1 + n / p_cm3), tau_s) / P - 1
hole_pol_scale = n / p_cm3 * tau_hole_ps * 1e-3 / tau

# Diffusion: finite-volume solution against the analytic depth profile
D = mobility * kT * 0.1                    # um^2/ns
Ts = 1 / (1 / tau + 1 / tau_s)
d_um, cells = d_nm * 1e-3, 400
dx = d_um / cells
lap = -2 * np.eye(cells) + np.eye(cells, k=1) + np.eye(cells, k=-1)
lap[0, 0] = lap[-1, -1] = -1
source = np.zeros(cells)
source[0] = 1 / dx
dens = np.linalg.solve(np.eye(cells) / tau - D / dx**2 * lap, source)
sdens = np.linalg.solve(np.eye(cells) / Ts - D / dx**2 * lap, P0 * source)
x = (np.arange(cells) + 0.5) * dx
Ln, Ls = np.sqrt(D * tau), np.sqrt(D * Ts)


def profile(length):
    return length * np.cosh((d_um - x) / length) / np.sinh(d_um / length)


P_depth = P0 * profile(Ls) / profile(Ln)
assert np.max(np.abs(sdens / dens - P_depth)) < 1e-4
assert abs(sdens.sum() / dens.sum() - P) < 1e-7

# Hanle effect of a transverse field: Bloch equations against the formula
muB = const.physical_constants['Bohr magneton'][0]
omega = g_e * muB * B_mT * 1e-3 / const.hbar * 1e-9    # rad/ns
hanle = 1 / (1 + (omega * Ts)**2)
bloch = np.array([[1 / Ts, 0, -omega], [0, 1 / Ts, 0], [omega, 0, 1 / Ts]])
sz = np.linalg.solve(bloch, [0, 0, P0])[2]
assert abs(sz / (P0 * Ts) - hanle) < 1e-12
B_half = const.hbar / (g_e * muB * Ts * 1e-9) * 1e3    # mT

# Heavy-light splitting by the finite layer thickness
split = (const.hbar * np.pi / (d_nm * 1e-9))**2 / (2 * const.m_e)
split *= 4 * g2 / const.e                  # eV
w_light = np.exp(-split / kT)
axial = degree(heavy + w_light * light, P)
assert abs(axial + P * (3 - w_light) / (3 + w_light)) < 1e-12
shift_axial = axial / P_circ - 1

# Collection cone: intensity-weighted average over directions
theta_c = np.arcsin(NA / index)
top = quad(lambda t: degree(proj, P, t) * np.sin(t), 0, theta_c)[0]
cone = top / (1 - np.cos(theta_c)) / P_circ
assert abs(cone - (1 + np.cos(theta_c)) / 2) < 1e-10

# Photon recycling: single pass through the slab, all decay radiative
A = amplitude(0.0, 1)
rho_abs = A.conj().T @ proj @ A
absorbed_spin = (np.trace(pauli[2] @ rho_abs) / np.trace(rho_abs)).real
assert abs(absorbed_spin + 0.5) < 1e-12
depth = alpha_cm * d_cm


def caught(c):
    return 1 - c / depth * (1 - np.exp(-depth / c))


f0 = quad(caught, 0, 1)[0]
f2 = quad(lambda c: caught(c) * c * c, 0, 1)[0]
P_recycled = P0 * (1 - f0) / (1 - f2 / 4 + tau / tau_s)
number, s_in, sum_n, sum_s = 1.0, P0, 0.0, 0.0
for generation in range(60):
    s_out = s_in / (1 + tau / tau_s)
    sum_n, sum_s = sum_n + number, sum_s + s_out
    number, s_in = number * f0, s_out * f2 / 4
assert abs(sum_s / sum_n - P_recycled) < 1e-12
shift_recycle = P_recycled / P - 1

# Rough room-temperature lifetimes
tau_300, tau_s_300 = 5.0, 0.1
P_300 = electron_polarization(P0, tau_300, tau_s_300)

print(f"injected polarization P0: {100*P0:.1f} %")
print(f"recombination lifetime tau: {tau:.2f} ns")
print(f"spin relaxation time tau_s: {tau_s:.2f} ns")
print(f"total spin lifetime Ts: {Ts:.2f} ns")
print(f"electron polarization P: {100*P:.2f} %")
print(f"P from random histories: {100*P_random:.2f} %")
print(f"spin-up strength, helicity -: {strong:.4f} (relative)")
print(f"spin-up strength, helicity +: {weak:.4f} (relative)")
print(f"I- at P: {intensity(proj, P, 0, -1):.4f} (relative)")
print(f"I+ at P: {intensity(proj, P, 0, 1):.4f} (relative)")
print(f"RESULT signed P_circ: {100*P_circ:.2f} %")
print(f"|P_circ| if total Ts equals tau: {100*P0/2:.2f} %")
P_flip = electron_polarization(P0, tau, tau / 2)
print(f"|P_circ| if one-spin flip time equals tau: {50*P_flip:.2f} %")
print(f"|P_circ| heavy holes only, axis z: {100*abs(P_well):.2f} %")
print(f"|P_circ| with split-off at equal weight: {100*abs(P_all):.2f} %")
print(f"temperature: {T:.0f} K, kT: {1000*kT:.2f} meV")
print(f"layer thickness: {d_nm:.0f} nm")
print(f"current density: {J_Acm2:.0f} A/cm2")
print(f"hole density: {p_cm3:.1e} cm^-3")
print(f"generation rate: {G:.3e} cm^-3 s^-1")
print(f"electron density n: {n:.3e} cm^-3")
print(f"n_up: {n_up:.3e}, n_down: {n_down:.3e} cm^-3")
print(f"electron mass: {m_e} m0; Luttinger: {g1}, {g2}, {g3}")
print(f"heavy/light occupation ratio, k on [001]: {occupation_ratio:.2f}")
print(f"P_circ, warped four-band average: {100*degree(bands4, P):.3f} %")
print(f"split-off energy: {split_off:.2f} eV")
print(f"relative shift, split-off mixing: {100*shift_so:.3f} %")
print(f"absorption coefficient: {alpha_cm:.0f} cm^-1")
print(f"reabsorbed photon fraction: {100*f0:.1f} %")
print(f"relative shift, photon recycling: {100*shift_recycle:.1f} %")
print(f"|P_circ| with photon recycling: {50*P_recycled:.2f} %")
print(f"heavy-light splitting by thickness: {1000*split:.3f} meV")
print(f"relative shift, that splitting: {100*shift_axial:.2f} %")
print(f"electron |g|: {g_e}, transverse field: {B_mT:.1f} mT")
print(f"Hanle half-width field: {B_half:.1f} mT")
print(f"relative shift, Hanle effect: {100*(hanle-1):.2f} %")
print(f"lens NA: {NA}, refractive index: {index}")
print(f"internal cone half-angle: {np.degrees(theta_c):.2f} degrees")
print(f"relative shift, cone: {100*(cone-1):.2f} %")
print(f"conduction density of states Nc: {Nc:.2e} cm^-3")
print(f"n/Nc: {n/Nc:.3f}")
print(f"mean-energy rise of up spins, degeneracy: {100*energy_shift:.2f} %")
print(f"n/p: {100*n/p_cm3:.2f} %")
print(f"relative shift, bimolecular decay: {100*shift_bi:.2f} %")
print(f"hole spin relaxation time: {tau_hole_ps:.1f} ps")
print(f"hole polarization scale: {hole_pol_scale:.1e} (fraction)")
print(f"electron mobility: {mobility:.0f} cm2/Vs")
print(f"diffusion length: {Ln:.2f} um, spin: {Ls:.2f} um")
print(f"P at entry side: {100*P_depth[0]:.2f} %")
print(f"P at far side: {100*P_depth[-1]:.2f} %")
print(f"P of whole layer: {100*sdens.sum()/dens.sum():.2f} %")
print(f"300 K lifetimes: tau {tau_300:.1f} ns, tau_s {tau_s_300:.1f} ns")
print(f"|P_circ| at 300 K: {50*P_300:.2f} %")
print("done: every assertion held")
```

Printed output:

```
injected polarization P0: 40.0 %
recombination lifetime tau: 1.00 ns
spin relaxation time tau_s: 1.00 ns
total spin lifetime Ts: 0.50 ns
electron polarization P: 20.00 %
P from random histories: 20.10 %
spin-up strength, helicity -: 1.0000 (relative)
spin-up strength, helicity +: 0.3333 (relative)
I- at P: 0.7333 (relative)
I+ at P: 0.6000 (relative)
RESULT signed P_circ: -10.00 %
|P_circ| if total Ts equals tau: 20.00 %
|P_circ| if one-spin flip time equals tau: 6.67 %
|P_circ| heavy holes only, axis z: 20.00 %
|P_circ| with split-off at equal weight: 0.00 %
temperature: 80 K, kT: 6.89 meV
layer thickness: 200 nm
current density: 10 A/cm2
hole density: 1.0e+18 cm^-3
generation rate: 3.121e+24 cm^-3 s^-1
electron density n: 3.121e+15 cm^-3
n_up: 1.872e+15, n_down: 1.248e+15 cm^-3
electron mass: 0.067 m0; Luttinger: 6.98, 2.06, 2.93
heavy/light occupation ratio, k on [001]: 2.29
P_circ, warped four-band average: -10.000 %
split-off energy: 0.34 eV
relative shift, split-off mixing: -0.019 %
absorption coefficient: 5000 cm^-1
reabsorbed photon fraction: 16.3 %
relative shift, photon recycling: -16.0 %
|P_circ| with photon recycling: 8.40 %
heavy-light splitting by thickness: 0.077 meV
relative shift, that splitting: 0.84 %
electron |g|: 0.44, transverse field: 5.0 mT
Hanle half-width field: 51.7 mT
relative shift, Hanle effect: -0.93 %
lens NA: 0.5, refractive index: 3.6
internal cone half-angle: 7.98 degrees
relative shift, cone: -0.48 %
conduction density of states Nc: 5.99e+16 cm^-3
n/Nc: 0.052
mean-energy rise of up spins, degeneracy: 1.10 %
n/p: 0.31 %
relative shift, bimolecular decay: 0.16 %
hole spin relaxation time: 1.0 ps
hole polarization scale: 3.1e-06 (fraction)
electron mobility: 5000 cm2/Vs
diffusion length: 1.86 um, spin: 1.31 um
P at entry side: 20.08 %
P at far side: 19.96 %
P of whole layer: 20.00 %
300 K lifetimes: tau 5.0 ns, tau_s 0.1 ns
|P_circ| at 300 K: 0.39 %
done: every assertion held
```
